# Confinement in an N-Layer Channel: Why the Width Is (N+1)d: test program

```python
# Result under test: with nearest-layer hopping only and unshifted end layers,
# the lowest level of N coupled layers, measured from the bulk band bottom,
# tends to the energy of a particle in a hard-wall box,
#   hbar^2 pi^2 / (2 m L^2),  m = hbar^2/(2 t d^2),  L = (N+1) d.
# N: number of layers; d: layer spacing; t: nearest-layer hopping (matrix
# element -t); the energy of an isolated layer is the zero of energy.
# Further symbols: u = energy shift of both end layers, t2 = second-layer
# hopping (matrix element -t2). Energies are in eV unless stated otherwise.
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import eigh
from scipy.constants import hbar, e, m_e, k, epsilon_0

pi = np.pi


def chain(layers, hop, end_shift=0.0, hop2=0.0, field_step=0.0):
    """Hamiltonian of an open chain; field_step is the energy drop per layer."""
    position = np.arange(layers) - (layers - 1) / 2
    h = np.diag(field_step * position)
    h -= hop * (np.eye(layers, k=1) + np.eye(layers, k=-1))
    h -= hop2 * (np.eye(layers, k=2) + np.eye(layers, k=-2))
    h[0, 0] += end_shift
    h[-1, -1] += end_shift
    return h


def confinement(layers, hop, end_shift=0.0, hop2=0.0, field_step=0.0):
    """Lowest level minus the bulk band bottom, by diagonalization."""
    h = chain(layers, hop, end_shift, hop2, field_step)
    return np.linalg.eigvalsh(h)[0] + 2 * hop + 2 * hop2


def box(width_in_layers, hop):
    """Derived box energy for a width given in units of d."""
    return hop * pi**2 / width_in_layers**2


# Example inputs: rough round values and trial perturbations
N = 5
t = 0.4
d = 0.53e-9
u_trial = 0.05
t2_trial = 0.02
barrier_offset = 3.0
field = 1.0e8               # V/m
temperature = 300.0         # K
sheet_density = 5.0e12      # cm^-2
dos_mass_ratio = 0.4
relative_permittivity = 8.0

# All levels and the lowest eigenvector against the standing-wave solution
for layers in (1, 2, 3, 5, 12, 40):
    values, vectors = np.linalg.eigh(chain(layers, t))
    j = np.arange(1, layers + 1)
    assert np.allclose(values, -2 * t * np.cos(j * pi / (layers + 1)),
                       atol=1e-12)
    wave = np.sin(j * pi / (layers + 1))
    wave /= np.linalg.norm(wave)
    assert abs(abs(wave @ vectors[:, 0]) - 1) < 1e-12
    assert np.allclose(values, np.linalg.eigvalsh(chain(layers, -t)),
                       atol=1e-12)

# The box energy is an upper estimate, with a bounded error
for layers in range(1, 61):
    x = pi / (layers + 1)
    excess = box(layers + 1, t) - confinement(layers, t)
    assert 0 < excess < t * x**4 / 12

# Coefficients of the large-N expansions, extracted from diagonalization
big = 400
ratio_n = confinement(big, t) / box(big, t)
first_coefficient = (ratio_n - 1) * big
second_coefficient = (ratio_n - 1 + 2 / big) * big**2
assert abs(first_coefficient + 2) < 0.01      # next term is about 2.2/N
assert abs(second_coefficient - (3 - pi**2 / 12)) < 0.005
ratio_n1 = confinement(100, t) / box(101, t)
quartic_coefficient = (1 - ratio_n1) * 101**2
assert abs(quartic_coefficient - pi**2 / 12) < 1e-3

# Bulk mass from a ring whose every bond carries the phase k*d


def ring_bottom(phase, sites=12):
    h = np.zeros((sites, sites), complex)
    for site in range(sites):
        neighbour = (site + 1) % sites
        h[site, neighbour] = -t * np.exp(1j * phase)
        h[neighbour, site] = -t * np.exp(-1j * phase)
    return np.linalg.eigvalsh(h)[0]


step = 0.02
curvature = (ring_bottom(step) - 2 * ring_bottom(0) + ring_bottom(-step))
curvature /= step**2
mass_from_ring = hbar**2 / (curvature * e * d**2)
mass = hbar**2 / (2 * t * e * d**2)
assert abs(mass_from_ring / mass - 1) < 1e-4   # finite-difference error

# Continuum box of width (N+1)d solved variationally in SI units
nodes, weights = leggauss(30)
s = (nodes + 1) / 2
w = weights / 2
functions, slopes = [], []
for degree in range(8):
    p = Legendre.basis(degree)
    functions.append((s - s**2) * p(nodes))
    slopes.append((1 - 2 * s) * p(nodes)
                  + 2 * (s - s**2) * p.deriv()(nodes))
functions, slopes = np.array(functions), np.array(slopes)
overlap = (functions * w) @ functions.T
width = (N + 1) * d
kinetic = hbar**2 / (2 * mass * width**2) * ((slopes * w) @ slopes.T) / e
box_variational = eigh(kinetic, overlap, eigvals_only=True)[0]
assert abs(box_variational / box(N + 1, t) - 1) < 1e-8

# Width extracted with the bulk mass held fixed: (N + a)d
offsets = {}
for layers in (5, 50, 500):
    offsets[layers] = pi / np.sqrt(confinement(layers, t) / t) - layers
assert abs(offsets[500] - 1) < 2e-3            # remainder falls as 1/N

# Shifted end layers move the nodes and hence the effective width
long_chain = 600
for r in (-0.5, 0.5, 1.0, 5.0):
    energy = confinement(long_chain, t, end_shift=r * t)
    offset = pi / np.sqrt(energy / t) - long_chain
    assert abs(offset - (1 - 2 * r / (1 + r))) < 2e-3

# Second-layer hopping changes the mass: t is replaced by t + 4 t2. It also
# moves the wall: for this t2 the offset a in the width (N + a)d tends to about
# 1.09, not 1. The assertion tests the mass; its tolerance is too wide to
# resolve the change in a at this chain length.
energy = confinement(long_chain, t, hop2=t2_trial)
effective_hop = energy * (long_chain + 1)**2 / pi**2
assert abs(effective_hop / (t + 4 * t2_trial) - 1) < 1e-3

# Worked example
levels, states = np.linalg.eigh(chain(N, t))
exact = levels[0] + 2 * t
spacing = levels[1] - levels[0]
x = pi / (N + 1)
two_terms = box(N + 1, t) * (1 - x**2 / 12)


def percent(value, reference=exact):
    return 100 * (value / reference - 1)


# Neglected effects, each added alone
shifted = confinement(N, t, end_shift=u_trial)
shifted_width = N + 1 - 2 * u_trial / (t + u_trial)
second_hop = confinement(N, t, hop2=t2_trial)
field_step = field * d
tilted = confinement(N, t, field_step=field_step)
cladding = 6
h_clad = chain(N + 2 * cladding, t)
for site in range(cladding):
    h_clad[site, site] += barrier_offset
    h_clad[-1 - site, -1 - site] += barrier_offset
leaky = np.linalg.eigvalsh(h_clad)[0] + 2 * t
charge_field = e * sheet_density * 1e4 / (epsilon_0 * relative_permittivity)

# Room-temperature filling of two subbands with equal in-plane masses, in a
# flat potential (band bending by the charge itself is neglected)
kt = k * temperature / e
dos = dos_mass_ratio * m_e / (pi * hbar**2) * e * 1e-4   # per eV per cm^2
fermi = kt * np.log(np.expm1(sheet_density / (dos * kt)))
upper_density = dos * kt * np.log1p(np.exp((fermi - spacing) / kt))
upper_fraction = upper_density / sheet_density
assert upper_fraction < 1e-3    # justifies the one-subband Fermi level

print(f"Layers N: {N}")
print(f"Hopping t: {t:.3f} eV")
print(f"Layer spacing d: {d*1e9:.3f} nm")
print(f"Out-of-plane mass: {mass/m_e:.4f} m_e")
print(f"Mass from twisted ring: {mass_from_ring/m_e:.4f} m_e")
print(f"Nominal thickness Nd: {N*d*1e9:.3f} nm")
print(f"Effective width (N+1)d: {width*1e9:.3f} nm")
print("Layer weights:", " ".join(f"{v:.4f}" for v in states[:, 0]**2))
print(f"Exact chain confinement: {exact:.5f} eV")
print(f"Box with (N+1)d: {box(N+1,t):.5f} eV, {percent(box(N+1,t)):+.2f} %")
print(f"Variational box check: {box_variational:.5f} eV")
print(f"Box with Nd: {box(N,t):.5f} eV, {percent(box(N,t)):+.2f} %")
print(f"Two-term expansion: {two_terms:.5f} eV")
print("N; exact, (N+1)d box, Nd box in eV; box errors in %")
for layers in (1, 2, 3, 5, 10, 20, 50):
    c = confinement(layers, t)
    b1, b0 = box(layers + 1, t), box(layers, t)
    print(f"{layers:2d}; {c:.5f}, {b1:.5f}, {b0:.5f}; "
          f"{percent(b1,c):+.2f}, {percent(b0,c):+.2f}")
for layers, offset in offsets.items():
    print(f"Extracted a in width (N+a)d, N={layers}: {offset:.5f}")
print(f"1/N coefficient at N={big}: {first_coefficient:.4f}")
print(f"1/N^2 coefficient at N={big}: {second_coefficient:.4f}")
print(f"Expected 3-pi^2/12: {3-pi**2/12:.4f}")
print(f"End-layer trial shift u: {u_trial:.3f} eV")
print(f"With end shift: {shifted:.5f} eV, {percent(shifted):+.2f} %")
print(f"End-shift width: {shifted_width:.4f} d")
print(f"Box at that width: {box(shifted_width,t):.5f} eV")
print(f"Second-layer trial hopping t2: {t2_trial:.3f} eV")
print(f"With t2: {second_hop:.5f} eV, {percent(second_hop):+.2f} %")
print(f"Cladding trial offset: {barrier_offset:.2f} eV")
print(f"With leakage: {leaky:.5f} eV, {percent(leaky):+.2f} %")
print(f"Trial vertical field: {field*1e-8:.2f} MV/cm")
print(f"Field energy per layer: {field_step:.4f} eV")
print(f"Drop between outer layers: {(N-1)*field_step:.4f} eV")
print(f"With field: {tilted:.5f} eV, {percent(tilted):+.2f} %")
print(f"Sheet density: {sheet_density:.2e} cm^-2")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Field of that charge at the gate face: {charge_field*1e-8:.3f} MV/cm")
print(f"In-plane density-of-states mass: {dos_mass_ratio:.2f} m_e")
print(f"Temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"Fermi level above first subband: {fermi:.5f} eV")
print(f"Second minus first subband: {spacing:.5f} eV")
print(f"Fraction in second subband: {upper_fraction:.2e}")
print("finished without a failed check")
```

Printed output:

```
Layers N: 5
Hopping t: 0.400 eV
Layer spacing d: 0.530 nm
Out-of-plane mass: 0.3391 m_e
Mass from twisted ring: 0.3391 m_e
Nominal thickness Nd: 2.650 nm
Effective width (N+1)d: 3.180 nm
Layer weights: 0.0833 0.2500 0.3333 0.2500 0.0833
Exact chain confinement: 0.10718 eV
Box with (N+1)d: 0.10966 eV, +2.32 %
Variational box check: 0.10966 eV
Box with Nd: 0.15791 eV, +47.34 %
Two-term expansion: 0.10716 eV
N; exact, (N+1)d box, Nd box in eV; box errors in %
 1; 0.80000, 0.98696, 3.94784; +23.37, +393.48
 2; 0.40000, 0.43865, 0.98696; +9.66, +146.74
 3; 0.23431, 0.24674, 0.43865; +5.30, +87.21
 5; 0.10718, 0.10966, 0.15791; +2.32, +47.34
10; 0.03241, 0.03263, 0.03948; +0.68, +21.83
20; 0.00894, 0.00895, 0.00987; +0.19, +10.46
50; 0.00152, 0.00152, 0.00158; +0.03, +4.07
Extracted a in width (N+a)d, N=5: 1.06909
Extracted a in width (N+a)d, N=50: 1.00806
Extracted a in width (N+a)d, N=500: 1.00082
1/N coefficient at N=400: -1.9946
1/N^2 coefficient at N=400: 2.1757
Expected 3-pi^2/12: 2.1775
End-layer trial shift u: 0.050 eV
With end shift: 0.11508 eV, +7.37 %
End-shift width: 5.7778 d
Box at that width: 0.11826 eV
Second-layer trial hopping t2: 0.020 eV
With t2: 0.12378 eV, +15.49 %
Cladding trial offset: 3.00 eV
With leakage: 0.09953 eV, -7.14 %
Trial vertical field: 1.00 MV/cm
Field energy per layer: 0.0530 eV
Drop between outer layers: 0.2120 eV
With field: 0.09623 eV, -10.22 %
Sheet density: 5.00e+12 cm^-2
Relative permittivity: 8.0
Field of that charge at the gate face: 1.131 MV/cm
In-plane density-of-states mass: 0.40 m_e
Temperature: 300 K; kT: 0.02585 eV
Fermi level above first subband: 0.02017 eV
Second minus first subband: 0.29282 eV
Fraction in second subband: 2.27e-05
finished without a failed check
```
